Dear colleague,

Let a piece of wiring copper M stand in aqueous copper sulfate S, with $\mathrm{Cu^{2+}}+2e^-\rightleftharpoons\mathrm{Cu}$ at equilibrium. I write $\phi$ for the inner (Galvani) potential, $z=2$ for the ion charge number, $\mu$ for molar chemical potentials and $\tilde\mu_i=\mu_i+z_iF\phi$ for electrochemical ones. Equilibrium requires
\begin{equation}
\mu^0_{\mathrm{ion}}+RT\ln a+zF\phi_S+z(\mu_e-F\phi_M)=\mu_M ,
\end{equation}
and therefore
\begin{equation}
\phi_M-\phi_S=\frac{\mu^0_{\mathrm{ion}}+z\mu_e-\mu_M}{zF}+\frac{RT}{zF}\ln a .
\end{equation}
Here $a=\gamma m/m^\circ$, with molality $m$, activity coefficient $\gamma$ and $m^\circ=1$ mol/kg.

\textbf{What the voltmeter sees.} Between terminals A and B it reads
\begin{equation}
E=-\frac{\tilde\mu_e^A-\tilde\mu_e^B}{F}=\phi_A-\phi_B-\frac{\mu_e^A-\mu_e^B}{F}.
\end{equation}
If A and B are copper of the same composition and state, at the same temperature and pressure, the last term vanishes and $E=\phi_A-\phi_B$. Put A in the dilute solution 2 and B in the concentrated solution 1, and let $\Delta$ be the change of $\phi_M-\phi_S$ from 1 to 2. Then
\begin{equation}
E=\Delta+(\phi_{S2}-\phi_{S1}),
\end{equation}
so the potential between the two solutions has to be known before $E$ yields $\Delta$. What follows concerns $\Delta$.

\textbf{The ideal scale.} The standard term cancels in $\Delta$, which leaves the dimensionless relation $zF\Delta/RT=\ln(a_2/a_1)$. With $\gamma=1$ and $r=m_2/m_1$,
\begin{equation}
\Delta_{\mathrm{id}}=\frac{RT}{zF}\ln r .
\end{equation}
For a small step $r=1+\delta$ the logarithm is $\delta-\delta^2/2+\dots$; the crossover to the logarithmic regime lies at $|\ln r|=1$. Dilution from 1 to 0.001 mol/kg at 298.15 K is far into that regime, with $|\ln r|=6.91$ and $\Delta_{\mathrm{id}}=-88.7$ mV.

\textbf{Concentration.} For $\gamma$ I use a Debye--H\"uckel model: fully dissociated ions of charge $\pm ze$, a common distance of closest approach $d$, a continuous solvent and linearised screening. I assume $d=0.4$ nm, a relative permittivity $\varepsilon_r=80$ and a solvent density $\rho=1000$ kg/m$^3$, and I set the solution volume equal to that of the solvent. The ion number density is then $n=N_A\rho m$ for each species.

The model contains $e^2/\varepsilon_0\varepsilon_r$, $k_BT$, $d$ and $n$. Their dimensions are built from energy and length, so two groups remain besides $z$. I choose
\begin{equation}
x=\kappa d,\quad \kappa^2=\frac{2z^2e^2n}{\varepsilon_0\varepsilon_rk_BT},\qquad
b=\frac{z^2\ell_B}{2d},\quad \ell_B=\frac{e^2}{4\pi\varepsilon_0\varepsilon_rk_BT}.
\end{equation}
The ionic atmosphere gives the central ion an energy $-2bx/(1+x)$ in units of $k_BT$. Charging the ion at fixed $\kappa$ supplies a factor $1/2$:
\begin{equation}
\ln\gamma=-\frac{bx}{1+x}=
\begin{cases}
-bx+bx^2+\dots, & x\ll1,\\
-b+b/x+\dots, & x\gg1.
\end{cases}
\end{equation}
Since $x\propto\sqrt m$, the local slope relative to the ideal one is
\begin{equation}
s=\frac{d\ln a}{d\ln m}=1-\frac{b}{2}\,\frac{x}{(1+x)^2}.
\end{equation}
It tends to 1 at both ends, as $1-bx/2$ and as $1-b/(2x)$. Its minimum, $1-b/8$, lies at $x=1$, which is the crossover.

With $b=3.50$, the crossover molality is 0.147 mol/kg. Your dilution passes through it, from $x_1=2.61$ to $x_2=0.0824$. The slope there is 16.6 mV per decade, against 29.6 mV for $\gamma=1$. The whole step becomes
\begin{equation}
\Delta=\frac{RT}{zF}\left[\ln r+\frac{bx_1}{1+x_1}-\frac{bx_2}{1+x_2}\right]=-59.6\ \mathrm{mV}.
\end{equation}

Please read this number as the model's. Linearisation presumes that the electrostatic energy of two ions in contact, $2b/(1+x)$ in units of $k_BT$, is small. Here it runs from 1.94 to 6.47, so I am using the formula as an assumed interpolation between its two limits.

\textbf{Temperature and charge.} Hold $\varepsilon_r$, $d$ and $\rho$ fixed. Then $b\propto z^2/T$ and $x\propto z\sqrt{m/T}$. When $x_1$ and $x_2$ are both small,
\begin{equation}
\Delta\simeq\frac{RT}{zF}\left[\ln r+b(x_1-x_2)\right].
\end{equation}
The first term scales as $T/z$ and the second as $z^2T^{-1/2}$, so high temperature and low charge favour the ideal law. At molality $m_1$ the crossover $x_1=1$ would need 2020 K, a formal temperature of the model.

In the other direction there is a stability bound. For $b>8$ the slope $s$ is negative around $x=1$. The chemical potential of the salt would then fall as salt is added, and the homogeneous solution would be unstable. At fixed $z$ this bound lies at $T_b=bT/8=131 $ K; at fixed $T$ it lies at $z_b=4\sqrt{d/\ell_B}=3.02$. Your divalent case at 298.15 K is on the stable side.

\textbf{Amount of solution.} The interface must also be charged, which exchanges copper ions between metal and liquid. Consider a closed slab with volume $L$ per wetted copper area; a trench of width $w$ with two copper walls has $L=w/2$. Let the copper first equilibrate with solution 1, and then replace the liquid by solution 2 while the interface keeps its charge. I assume a constant interfacial capacitance per area $C=0.2$ F/m$^2$, the same potential of zero charge in both solutions, $\gamma=1$, and a countercharge made up of sulfate alone.

A potential change $\Delta$ needs the charge $C\Delta$ on the metal, hence a net transfer of $C\Delta/(zF)$ moles of copper ions per area from liquid to metal. On dilution $\Delta<0$, so the transfer runs the other way: copper dissolves and leaves its electrons in the metal. With $c_i=\rho m_i$, the neutral interior of the slab ends at the concentration $c_2-C\Delta/(zFL)$. Writing $u=zF\Delta/RT$, I obtain
\begin{equation}
e^u=r(1-\lambda u),\qquad \lambda=\frac{CRT}{z^2F^2Lc_2}.
\end{equation}
The left side rises with $u$ and the right side falls, so there is one solution. For $r<1$ and $|\ln r|>1$, as in your dilution, its limits are
\begin{equation}
u\simeq(1-\lambda)\ln r\quad(\lambda|\ln r|\ll1),\qquad
u\simeq-\frac{1-r}{r\lambda}\quad(r\lambda\gg1).
\end{equation}
The thick-slab law starts to fail at $\lambda|\ln r|=1$, that is, at
\begin{equation}
L^*=\frac{CRT|\ln r|}{z^2F^2c_2}=\frac{C|\Delta_{\mathrm{id}}|}{zFc_2}=92.0\ \mathrm{nm}.
\end{equation}
At this thickness the copper that a potential change $\Delta_{\mathrm{id}}$ would release on dilution equals the copper content of the fresh liquid.

For a layer with $L=0.01$ mm, the leading correction reduces $|\Delta|$ by 0.118 mV. For an assumed trench width of 200 nm, $\lambda=0.133$, and the full equation gives $\Delta=-80.9$ mV instead of $-88.7$ mV.

The opposite limit begins at $r\lambda=1$, or $L=0.0133$ nm. That is below the screening length $1/\kappa_2=4.86$ nm of the dilute solution, where the slab has no neutral interior. For your dilution the thin-slab formula is therefore a mathematical limit outside the premises, while the crossover at $L^*$ lies on the thick side of the screening length.

With best regards